# Element potentials for SiHCl₃ in H₂, and a pure solid that was "mixed"

## Setting and conventions

- Closed system at fixed temperature 1100 °C ($T$ = (1100 + 273.15) K = 1373.15 K) and fixed total pressure $P$ = 1 atm. Standard pressure $p^0$ = 1 atm.
- Feed, one mole in all: mole fraction $x$ = 0.02 of SiHCl₃, the rest H₂.
- Element amounts in moles: $b_{Si}=x$, $b_H=2-x$, $b_{Cl}=3x$.
- Ten ideal-gas species, listed below, and one possible condensed phase: pure solid Si, amount $n_s$.
- $a_{ij}$ is the number of atoms of element $j$ in species $i$. $g_i^0$ is the standard molar Gibbs energy at $T$, and $g_s$ is that of the solid.
- Zero of energy: $g=0$ for Si(s), H₂ and Cl₂ at $T$ and $p^0$. Adding $\sum_j a_{ij}c_j$ to every $g_i^0$ and $c_{Si}$ to $g_s$ adds the same constant to $G$ for every allowed composition, so the choice does not move the minimum.

The remaining $g_i^0$ are assumed round values. All numerical results below belong to this model gas.

| Species | $g_i^0$ (kJ/mol) |
|---|---|
| H₂, Cl₂ | 0 (convention) |
| HCl | −103 (assumed) |
| SiCl₄ | −482 (assumed) |
| SiHCl₃ | −350 (assumed) |
| SiH₂Cl₂ | −200 (assumed) |
| SiH₃Cl | −30 (assumed) |
| SiH₄ | 150 (assumed) |
| SiCl₂ | −216 (assumed) |
| Si (gas) | 250 (assumed) |

**Shorthand.** For any three multipliers $L_{Si},L_H,L_{Cl}$ define

$$Q_i=\exp\frac{\sum_j a_{ij}L_j-g_i^0}{RT},$$

$$\theta=e^{(L_{Si}-g_s)/RT},\qquad u=Q_{H_2},\qquad w=Q_{HCl}/Q_{H_2}.$$

With the chosen zeros, $L_H=\tfrac12RT\ln u$ and $L_{Cl}=g_{HCl}^0+RT\ln(w\sqrt u)$. Substitution gives

$$Q_i=\kappa_i\,\theta^{a_{i,Si}}\,w^{a_{i,Cl}}\,u^{(a_{i,H}+a_{i,Cl})/2},\qquad \kappa_i=\exp\frac{a_{i,Cl}\,g_{HCl}^0-g_i^0}{RT}.$$

In the ten species $a_{i,H}+a_{i,Cl}$ is 0, 2 or 4. Hence $\sum_i Q_i=\alpha+\beta u+\gamma u^2$, where $\alpha,\beta,\gamma$ depend on $\theta$ and $w$. If this sum must equal $\Pi>\alpha$, the positive root is

$$u=\frac{2(\Pi-\alpha)}{\beta+\sqrt{\beta^2+4\gamma(\Pi-\alpha)}}.$$

## Wrong attempt

**This section is wrong. Its result must not be used.**

Count eleven species: ten gases and the solid. Let $N=n_g+n_s$, with $n_g=\sum_{gas}n_i$. Write

$$G_w=\sum_{gas}n_i\left(g_i^0+RT\ln\frac{P}{p^0}\right)+n_sg_s+RT\left[\sum_{gas}n_i\ln\frac{n_i}{N}+n_s\ln\frac{n_s}{N}\right].$$

Minimise at fixed $b_j$, with one multiplier per element. The derivatives of the logarithms cancel in the sum, which leaves

$$\ln\frac{n_iP}{Np^0}=\frac{\sum_ja_{ij}L_j-g_i^0}{RT},\qquad L_{Si}=g_s+RT\ln x_s,\qquad x_s=\frac{n_s}{N}.$$

Read $p_i=n_iP/N$ as the partial pressure. Then $p_i/p^0=Q_i$ with $\theta=x_s$.

Solve as follows:

1. Guess $x_s$. Set $\theta=x_s$ and $\Pi=(1-x_s)P/p^0$.
2. Find $w$ from the chlorine-to-hydrogen ratio, $b_H\sum_ia_{i,Cl}Q_i=b_{Cl}\sum_ia_{i,H}Q_i$.
3. Get a new $x_s$ from the silicon balance,
$$x_s=\frac{p^0}{P}\left[\frac{b_{Si}}{b_H}\sum_ia_{i,H}Q_i-\sum_ia_{i,Si}Q_i\right].$$
4. Repeat until $x_s$ reproduces itself.

Outcome: $x_s$ = 0.0188, $n_s$ = 0.0196 mol. The attempt claims that 97.8 % of the silicon fed ends up as solid. **Wrong answer.**

## Symptom

Add up the ten partial pressures of the wrong answer:

$$\sum_{gas}p_i=(1-x_s)P,$$

which is 0.9812 atm. The imposed pressure is 1 atm. The missing part, $x_sP$, has been credited to the solid as if it were a gas.

A second check confirms the fault. Take the reported gas, put it next to pure silicon and form the reaction Gibbs energy of

$$\mathrm{Si(s)+2\,HCl\rightarrow SiCl_2+H_2}.$$

With the molar Gibbs energy $g_s$ for the pure solid,

$$\Delta G=g_{SiCl_2}^0-2g_{HCl}^0-g_s+RT\ln\frac{p_{SiCl_2}\,p_{H_2}}{p_{HCl}^2}=RT\ln x_s.$$

The value is −45.4 kJ/mol. It is negative, so the reported solid would still react with its reported equilibrium gas. The state is not an equilibrium.

## Faulty line

The fault is the square bracket in $G_w$:

$$\sum_{gas}n_i\ln\frac{n_i}{N}+n_s\ln\frac{n_s}{N}.$$

Mixing entropy belongs to species that share a phase. The solid shares its phase with nothing: its mole fraction there is 1, and $\ln1=0$. The bracket must read

$$\sum_{gas}n_i\ln\frac{n_i}{n_g}.$$

Two changes follow from this one correction. The term $n_s\ln(n_s/N)$ disappears, and the gas fractions are taken over $n_g$ instead of $N$.

## Mended derivation

**Function.** With ideal gas and pure solid,

$$G=\sum_{gas}n_i\left(g_i^0+RT\ln\frac{n_iP}{n_gp^0}\right)+n_sg_s.$$

Here $P=p^0$, so $g_s$ needs no pressure correction.

**Constraints.**

$$\sum_{gas}a_{ij}n_i+\delta_{j,Si}\,n_s=b_j,\qquad n_i\ge0,\quad n_s\ge0.$$

**Gas.** Differentiate with respect to $n_k$. The logarithms contribute the extra terms

$$\sum_i n_i\frac{\partial}{\partial n_k}\ln\frac{n_i}{n_g}=1-\sum_i\frac{n_i}{n_g}=0.$$

Therefore

$$\frac{\partial G}{\partial n_k}=g_k^0+RT\ln\frac{n_kP}{n_gp^0}.$$

This slope tends to $-\infty$ as $n_k\to0$ at finite $n_g$, so every one of the ten gases is present at the minimum. Each slope then equals $\sum_ja_{kj}L_j$. With $p_k=n_kP/n_g$,

$$\boxed{\ln\frac{p_i}{p^0}=\frac{\sum_ja_{ij}L_j-g_i^0}{RT}}$$

Ten pressures are expressed through three multipliers.

**Solid.** $G$ is linear in $n_s$, with the constant slope $g_s$. The conditions for a minimum with $n_s\ge0$ are

$$g_s-L_{Si}\ge0,\qquad n_s\,(g_s-L_{Si})=0.$$

- Solid present, $n_s>0$: $L_{Si}=g_s$, so $\theta=1$.
- $L_{Si}<g_s$: $n_s=0$, the solid is absent.
- A gas-only solution with $L_{Si}>g_s$ is no minimum: forming solid lowers $G$.

**Sufficiency.** Along any direction $v_i$ in composition space the second derivative of $G$ is

$$RT\left[\sum_{gas}\frac{v_i^2}{n_i}-\frac{\left(\sum_{gas}v_i\right)^2}{n_g}\right]\ge0$$

by the Cauchy–Schwarz inequality. The solid adds nothing to it. $G$ is convex and the constraints are linear, so a state that meets the conditions above is a global minimum.

**Solution with solid.**

1. Set $\theta=1$ and $\Pi=P/p^0$.
2. Find $w$ from $b_H\sum_ia_{i,Cl}Q_i=b_{Cl}\sum_ia_{i,H}Q_i$, with $u$ from the quadratic. Result: $w$ = 0.0405, $u$ = 0.953.
3. All hydrogen is in the gas, so $n_i=mQ_i$ with $m=b_H/\sum_ia_{i,H}Q_i$.
4. The silicon balance gives the solid:

$$n_s=b_{Si}-m\sum_ia_{i,Si}Q_i.$$

Result: $n_s$ = 0.0118 mol. It is positive, so the assumption $\theta=1$ is consistent and the state is the minimum.

**Consequence.** $b_{Si}$ does not enter steps 1 to 3. Extra silicon placed in the system adds to $n_s$ mole for mole and leaves the gas unchanged. In the wrong attempt $b_{Si}$ enters through $x_s$, and with it the total gas pressure.

## Size of the error

Multipliers, in kJ/mol:

| | Wrong | Mended |
|---|---|---|
| $L_{Si}$ | −45.4 | 0 |
| $L_H$ | −0.450 | −0.273 |
| $L_{Cl}$ | −135 | −140 |

Partial pressures, as $p_i/p^0$:

| Species | Wrong | Mended |
|---|---|---|
| H₂ | 0.924 | 0.953 |
| HCl | 0.0565 | 0.0386 |
| Cl₂ | 5.04 × 10⁻¹¹ | 2.28 × 10⁻¹¹ |
| SiCl₄ | 1.03 × 10⁻⁴ | 0.00113 |
| SiHCl₃ | 1.33 × 10⁻⁴ | 0.00219 |
| SiH₂Cl₂ | 3.56 × 10⁻⁵ | 8.83 × 10⁻⁴ |
| SiH₃Cl | 1.64 × 10⁻⁶ | 6.16 × 10⁻⁵ |
| SiH₄ | 3.16 × 10⁻⁸ | 1.79 × 10⁻⁶ |
| SiCl₂ | 1.56 × 10⁻⁴ | 0.00376 |
| Si (gas) | 5.82 × 10⁻¹² | 3.09 × 10⁻¹⁰ |

- Silicon deposited at equilibrium: 59.2 % of the feed. The wrong attempt claimed 97.8 %.
- Error: 38.5 percentage points too much. The amount of solid is overstated by a factor of 1.65.
- Silicon held in the gas: 0.00815 mol, against 4.47 × 10⁻⁴ mol in the wrong attempt. It is understated there by a factor of 18.2.

**The absent solid.** Add $y$ mol of HCl to the feed, at the same $T$ and $P$. Then $b_H$ and $b_{Cl}$ both grow by $y$. For a gas without solid, with $\theta$ prescribed, $m=b_{Si}/\sum_ia_{i,Si}Q_i$. Subtracting the hydrogen balance from the chlorine balance removes $y$:

$$m\sum_i(a_{i,Cl}-a_{i,H})Q_i=4x-2.$$

This fixes $w$, and the hydrogen balance then gives

$$y=m\sum_ia_{i,H}Q_i-(2-x).$$

- $\theta=1$: $y$ = 0.0508 mol. Here $L_{Si}=g_s$ and $n_s=0$, the edge of deposition.
- $\theta=\tfrac12$: $y$ = 0.0699 mol, a larger dose. Here $L_{Si}$ lies $RT\ln2$ = 7.91 kJ/mol below $g_s$, and the solid is absent.

The wrong function cannot reproduce either case. Its slope for the solid, $g_s+RT\ln(n_s/N)$, tends to $-\infty$ as $n_s\to0$. It therefore leaves a positive amount of solid at both doses.